# Preparing Genealogical Spin States with the Inverse Schur Transform: a program that tests the result

```python
# Result under test: the qubit Schur transform is a cascade of Clebsch-Gordan
# steps, and its inverse with a fixed path prepares a genealogical CSF with
# clean workspace, using at most N(N+1) single-qubit rotations.
# Symbols: N = number of open-shell electrons; qubit 0 = up, 1 = down;
# path bit 0/1 = total spin raised/lowered by 1/2; nu = lowering steps so far;
# D = down spins so far; S = k/2 - nu and M = k/2 - D after k electrons;
# B = bits per rotation angle; eps = allowed state error from angle rounding.
import numpy as np
import scipy.sparse as sp
from math import comb, ceil, log2, pi, sqrt, asin
from itertools import product
from sympy import Rational
from sympy.physics.wigner import clebsch_gordan


def theta(k, nu, D):
    """Coupling angle; labels that never occur receive angle zero."""
    if k - 2 * nu > 0 and nu <= D <= k - nu:
        return asin(sqrt((D - nu) / (k - 2 * nu)))
    return 0.0


def bits(x, n):
    return tuple((x >> j) & 1 for j in range(n))


def multiplexed_ry(target, controls, table):
    """Ry(table[c]) on target, c = control integer, least significant first."""
    size, h = len(table), 1
    w = np.array(table, float)
    while h < size:
        w = w.reshape(-1, 2, h)
        w = np.stack([w[:, 0] + w[:, 1], w[:, 0] - w[:, 1]], axis=1).reshape(-1)
        h *= 2
    gates = []
    for i in range(size):
        nxt = (i + 1) % size
        g, g_next = i ^ (i >> 1), nxt ^ (nxt >> 1)
        changed = (g ^ g_next).bit_length() - 1
        gates += [("ry", target, w[g] / size), ("cx", controls[changed], target)]
    return gates


def add_bit(source, reg, anc):
    """reg += source, with carries held in anc and then erased."""
    carry, gates = [source], []
    for j in range(len(reg) - 1):
        gates.append(("ccx", carry[j], reg[j], anc[j]))
        carry.append(anc[j])
    for j in reversed(range(len(reg))):
        gates.append(("cx", carry[j], reg[j]))
        if j > 0:
            gates.append(("ccx", carry[j - 1], reg[j - 1], anc[j - 1]))
    return gates


def inverse(gates):
    return [(g[0], g[1], -g[2]) if g[0] == "ry" else g for g in reversed(gates)]


def layout(N, with_nu):
    b = N.bit_length()
    bn = (N // 2).bit_length() if with_nu else 0
    D = list(range(N, N + b))
    nu = list(range(N + b, N + b + bn))
    anc = list(range(N + b + bn, N + 2 * b + bn - 1))
    return D, nu, anc, N + 2 * b + bn - 1


def schur_circuit(N):
    D, nu, anc, _ = layout(N, True)
    gates = []
    for k in range(1, N + 1):
        reg = D[:k.bit_length()]
        old = nu[:((k - 1) // 2).bit_length()]
        new = nu[:(k // 2).bit_length()]
        gates += add_bit(k - 1, reg, anc)
        table = [-2 * theta(k, v, d) for v in range(2 ** len(old))
                 for d in range(2 ** len(reg))]
        gates += multiplexed_ry(k - 1, reg + old, table)
        if new:
            gates += add_bit(k - 1, new, anc)
    return gates


def csf_circuit(N, path, D_total):
    D, _, anc, _ = layout(N, False)
    gates = [("x", q) for q in range(N) if path[q]]
    gates += [("x", D[j]) for j, v in enumerate(bits(D_total, len(D))) if v]
    for k in range(N, 0, -1):
        reg, nu = D[:k.bit_length()], sum(path[:k - 1])
        table = [2 * theta(k, nu, d) for d in range(2 ** len(reg))]
        gates += multiplexed_ry(k - 1, reg, table)
        gates += inverse(add_bit(k - 1, reg, anc))
    return gates


def run(gates, psi):
    psi = psi.copy()
    for gate in gates:
        idx = [slice(None)] * psi.ndim
        if gate[0] == "ry":
            target = gate[1]
        else:
            target = gate[-1]
            for c in gate[1:-1]:
                idx[c] = 1
        lo, hi = list(idx), list(idx)
        lo[target], hi[target] = 0, 1
        lo, hi = tuple(lo), tuple(hi)
        a, b = psi[lo].copy(), psi[hi].copy()
        if gate[0] == "ry":
            c, s = np.cos(gate[2] / 2), np.sin(gate[2] / 2)
            psi[lo], psi[hi] = c * a - s * b, s * a + c * b
        else:
            psi[lo], psi[hi] = b, a
    return psi


def zero_state(n):
    psi = np.zeros((2,) * n)
    psi[(0,) * n] = 1.0
    return psi


def prepare(N, path, D_total):
    """Spin vector of a CSF; the workspace must return to zero."""
    out = run(csf_circuit(N, path, D_total), zero_state(layout(N, False)[3]))
    out = out.reshape(2 ** N, -1)
    assert np.linalg.norm(out[:, 1:]) < 1e-12
    return out[:, 0]


def spin_ops(N, sites):
    lower, sz = np.zeros((2 ** N, 2 ** N)), np.zeros((2 ** N, 2 ** N))
    for q in sites:
        left, right = np.eye(2 ** q), np.eye(2 ** (N - q - 1))
        lower += np.kron(np.kron(left, [[0, 0], [1, 0]]), right)
        sz += np.kron(np.kron(left, [[0.5, 0], [0, -0.5]]), right)
    return lower, sz


def spin_squared(lower, sz):
    return lower @ lower.T + sz @ sz + sz


# Coupling angles against general Clebsch-Gordan coefficients
half, cg_checked = Rational(1, 2), 0
for k in range(1, 6):
    for nu in range((k - 1) // 2 + 1):
        J = Rational(k - 1, 2) - nu
        for D in range(nu, k - nu + 1):
            M, t = Rational(k, 2) - D, theta(k, nu, D)
            rows = [(J + half, (np.cos(t), np.sin(t))),
                    (J - half, (-np.sin(t), np.cos(t)))]
            for J_new, coeff in rows:
                if J_new < 0 or abs(M) > J_new:
                    continue
                for s, m in enumerate((half, -half)):
                    if abs(M - m) <= J:
                        ref = float(clebsch_gordan(J, half, J_new, M - m, m, M))
                        assert abs(ref - coeff[s]) < 1e-12
                        cg_checked += 1

# Full transform at gate level, against explicit spin and permutation operators
n5 = 5
D5, nu5, anc5, width5 = layout(n5, True)
psi = np.zeros((2,) * width5 + (2 ** n5,))
for i, x in enumerate(np.ndindex((2,) * n5)):
    psi[x + (0,) * (width5 - n5) + (i,)] = 1.0
out = run(schur_circuit(n5), psi)
labels = []
for p in product((0, 1), repeat=n5):
    if all(2 * sum(p[:k]) <= k for k in range(1, n5 + 1)):
        labels += [(p, D) for D in range(sum(p), n5 - sum(p) + 1)]
assert len(labels) == 2 ** n5
T = np.array([out[p + bits(D, len(D5)) + bits(sum(p), len(nu5))
                  + (0,) * len(anc5)] for p, D in labels])
assert np.allclose(T @ T.T, np.eye(2 ** n5), atol=1e-12)
for k in range(1, n5 + 1):
    values = [(k / 2 - sum(p[:k])) * (k / 2 - sum(p[:k]) + 1) for p, D in labels]
    S2 = spin_squared(*spin_ops(n5, range(k)))
    assert np.allclose(T @ S2 @ T.T, np.diag(values), atol=1e-11)
lower, sz = spin_ops(n5, range(n5))
assert np.allclose(T @ sz @ T.T, np.diag([n5 / 2 - D for p, D in labels]))
where = {lab: i for i, lab in enumerate(labels)}
expected = np.zeros_like(T)
for (p, D), i in where.items():
    if (p, D + 1) in where:
        nu = sum(p)
        expected[where[(p, D + 1)], i] = sqrt((D + 1 - nu) * (n5 - nu - D))
assert np.allclose(T @ lower @ T.T, expected, atol=1e-11)
for q in range(n5 - 1):
    swap = np.eye(2 ** n5).reshape((2,) * n5 + (-1,)).swapaxes(q, q + 1)
    R = T @ swap.reshape(2 ** n5, 2 ** n5) @ T.T
    expected = np.zeros_like(R)
    for (p, D), i in where.items():
        for (r, E), j in where.items():
            if D == E and sum(p) == sum(r):
                expected[i, j] = R[where[(p, sum(p))], where[(r, sum(r))]]
    assert np.allclose(R, expected, atol=1e-11)

# Fixed-path circuits against rows of the full transform
for (p, D), i in where.items():
    assert np.allclose(prepare(n5, p, D), T[i], atol=1e-12)

# Electronic CSF: four open shells, one closed shell, Jordan-Wigner operators
open_path, open_orbitals, closed, modes = (0, 0, 1, 0), (0, 2, 3, 4), 1, 10
spin_vector = prepare(4, open_path, 2).reshape((2,) * 4)
psi = np.zeros((2,) * modes)
for x in np.ndindex((2,) * 4):
    idx = [0] * modes
    for orb, s in zip(open_orbitals, x):
        idx[2 * orb + 1] = s
    psi[tuple(idx)] = spin_vector[x]
gates = [("x", 2 * closed), ("x", 2 * closed + 1)]
for orb in open_orbitals:
    gates += [("cx", 2 * orb + 1, 2 * orb), ("x", 2 * orb)]
electrons = run(gates, psi).reshape(-1)


def annihilate(j):
    op = sp.identity(1, format="csr")
    for m in range(modes):
        f = [[1, 0], [0, -1]] if m < j else [[0, 1], [0, 0]] if m == j else np.eye(2)
        op = sp.kron(op, sp.csr_matrix(np.array(f, float)), format="csr")
    return op


a = [annihilate(j) for j in range(modes)]
lower_f = sp.csr_matrix((2 ** modes, 2 ** modes))
sz_f = lower_f.copy()
for orb in range(modes // 2):
    up, dn = a[2 * orb], a[2 * orb + 1]
    lower_f = lower_f + dn.T @ up
    sz_f = sz_f + 0.5 * (up.T @ up - dn.T @ dn)
    steps = open_path[:sum(o <= orb for o in open_orbitals)]
    S = len(steps) / 2 - sum(steps)
    image = lower_f @ (lower_f.T @ electrons) + sz_f @ (sz_f @ electrons) \
        + sz_f @ electrons
    assert np.allclose(image, S * (S + 1) * electrons, atol=1e-11)

# Phase gate by controlled addition into a phase-gradient register
Bt = 4
A, G, c0 = list(range(1, 1 + Bt)), list(range(1 + Bt, 1 + 2 * Bt)), 1 + 2 * Bt
triples = [(c0 if j == 0 else A[j - 1], G[j], A[j]) for j in range(Bt)]
adder = []
for x, y, z in triples:
    adder += [("cx", z, y), ("cx", z, x), ("ccx", x, y, z)]
for x, y, z in reversed(triples):
    adder += [("ccx", x, y, z), ("cx", z, x), ("cx", x, y)]
adder_toffolis = sum(g[0] == "ccx" for g in adder)
assert adder_toffolis == 2 * Bt
psi = np.zeros((2,) * (2 * Bt + 2), complex)
for q, amp in enumerate((0.6, 0.8)):
    for x in range(2 ** Bt):
        psi[(q,) + (0,) * Bt + bits(x, Bt) + (0,)] = \
            amp * np.exp(-2j * pi * x / 2 ** Bt) / sqrt(2 ** Bt)
H = np.array([[1, 1], [1, -1]]) / sqrt(2)
P = np.diag([1, 1j])
for const in range(2 ** Bt):
    load = [("cx", 0, A[j]) for j in range(Bt) if (const >> j) & 1]
    target = psi.copy()
    phi = 2 * pi * const / 2 ** Bt
    target[1] *= np.exp(1j * phi)
    assert np.allclose(run(load + adder + load, psi), target, atol=1e-12)
    ry = run([("ry", 0, phi)], np.eye(2))
    made = P @ H @ np.diag([1, np.exp(1j * phi)]) @ H @ P.conj()
    assert np.allclose(made, np.exp(1j * phi / 2) * ry, atol=1e-12)

# Worked example: two spin-2 sites coupled to a singlet, H = J S_A.S_B
N, path, D_total, eps = 8, (0, 0, 0, 0, 1, 1, 1, 1), 4, 1e-4
csf = prepare(N, path, D_total)
la, za = spin_ops(N, range(4))
lb, zb = spin_ops(N, range(4, 8))
heis = za @ zb + 0.5 * (la.T @ lb + la @ lb.T)
S2 = spin_squared(la + lb, za + zb)
broken = np.zeros(2 ** N)
broken[int("00001111", 2)] = 1.0
energy, energy_det = csf @ heis @ csf, broken @ heis @ broken
assert np.allclose(heis @ csf, -6 * csf, atol=1e-11)
assert np.linalg.norm(S2 @ csf) < 1e-11
for x in product((0, 1), repeat=N):
    i = sum(x[:4])
    ref = (-1) ** i / (sqrt(5) * comb(4, i)) if sum(x) == 4 else 0.0
    assert abs(csf.reshape((2,) * N)[x] - ref) < 1e-12
weight = (broken @ csf) ** 2

print("Clebsch-Gordan coefficients compared:", cg_checked)
print("Schur test: N =", n5, ", labels =", len(labels))
print("Example: N =", N, ", path =", "".join(map(str, path)), ", D =", D_total)
chain, D = 1.0, D_total
for k in range(8, 4, -1):
    nu = sum(path[:k - 1])
    prob = np.cos(theta(k, nu, D)) ** 2
    print(f"k={k} nu={nu} D={D}: theta={theta(k, nu, D):.6f} rad, "
          f"P(down)={prob:.6f}")
    chain, D = chain * prob, D - 1
assert abs(chain - weight) < 1e-12
print(f"Product of the four probabilities: {chain:.6f}")
print(f"Weight of determinant 00001111 in CSF: {weight:.6f}")
print("Determinants in CSF:", int(np.sum(abs(csf) > 1e-10)))
for i in range(5):
    x = (0,) * (4 - i) + (1,) * i + (0,) * i + (1,) * (4 - i)
    print(f"{i} down on A: {comb(4, i) ** 2} determinants, "
          f"amplitude {csf.reshape((2,) * N)[x]:+.6f}")
print(f"<S^2> (hbar^2): CSF {abs(csf @ S2 @ csf):.6f}, "
      f"determinant {broken @ S2 @ broken:.6f}")
print(f"Energy (J): CSF {energy:.6f}, determinant {energy_det:.6f}")


def count(gates, name):
    return sum(g[0] == name for g in gates)


# Rounded-angle circuit against the unrounded state
gates = csf_circuit(N, path, D_total)
rotations = count(gates, "ry")
B = ceil(log2(pi * rotations / (2 * eps)))
width = layout(N, False)[3]
ideal = run(gates, zero_state(width))
print(f"Allowed rounding error eps: {eps:.1e}")
for nbits in (10, B):
    unit = 2 * pi / 2 ** nbits
    rounded = [(g[0], g[1], round(g[2] / unit) * unit) if g[0] == "ry" else g
               for g in gates]
    error = np.linalg.norm(run(rounded, zero_state(width)) - ideal)
    bound = rotations * pi / 2 ** (nbits + 1)
    assert error <= bound + 1e-12
    print(f"B={nbits} bits: state error {error:.3e}, bound {bound:.3e}")
assert error <= eps
print("Example CNOTs before rotation synthesis:", count(gates, "cx"))
print("Example counter Toffolis:", count(gates, "ccx"))
print("Example qubits: spins + counter + carries =", width)
print("Example qubits with angle, gradient and adder carry:", width + 2 * B + 1)

# Counts from generated circuits against the derived polynomial bounds
print("Singlet CSF, path = N/2 raising then N/2 lowering steps:")
for n in (8, 16, 32, 64):
    circuit = csf_circuit(n, (0,) * (n // 2) + (1,) * (n // 2), n // 2)
    R = count(circuit, "ry")
    nb = ceil(log2(pi * R / (2 * eps)))
    total = count(circuit, "ccx") + 2 * nb * R
    full = count(schur_circuit(n), "ry")
    assert R <= n * (n + 1)
    assert total <= 2 * nb * n * (n + 1) + 2 * n * log2(n)
    assert full <= n * (n + 1) * (2 * n + 1) / 3
    print(f"N={n}: rotations {R}, B {nb}, Toffolis {total}")
    print(f"  full-transform rotations {full}, determinants {comb(n, n // 2):.3e}")
print("checks complete")
```

Running it gives:

```
Clebsch-Gordan coefficients compared: 70
Schur test: N = 5 , labels = 32
Example: N = 8 , path = 00001111 , D = 4
k=8 nu=3 D=4: theta=0.785398 rad, P(down)=0.500000
k=7 nu=2 D=3: theta=0.615480 rad, P(down)=0.666667
k=6 nu=1 D=2: theta=0.523599 rad, P(down)=0.750000
k=5 nu=0 D=1: theta=0.463648 rad, P(down)=0.800000
Product of the four probabilities: 0.200000
Weight of determinant 00001111 in CSF: 0.200000
Determinants in CSF: 70
0 down on A: 1 determinants, amplitude +0.447214
1 down on A: 16 determinants, amplitude -0.111803
2 down on A: 36 determinants, amplitude +0.074536
3 down on A: 16 determinants, amplitude -0.111803
4 down on A: 1 determinants, amplitude +0.447214
<S^2> (hbar^2): CSF 0.000000, determinant 4.000000
Energy (J): CSF -6.000000, determinant -4.000000
Allowed rounding error eps: 1.0e-04
B=10 bits: state error 5.472e-03, bound 8.897e-02
B=20 bits: state error 7.311e-06, bound 8.689e-05
Example CNOTs before rotation synthesis: 79
Example counter Toffolis: 26
Example qubits: spins + counter + carries = 15
Example qubits with angle, gradient and adder carry: 56
Singlet CSF, path = N/2 raising then N/2 lowering steps:
N=8: rotations 58, B 20, Toffolis 2346
  full-transform rotations 190, determinants 7.000e+01
N=16: rotations 202, B 22, Toffolis 8964
  full-transform rotations 1342, determinants 1.287e+04
N=32: rotations 746, B 24, Toffolis 36014
  full-transform rotations 10046, determinants 6.011e+08
N=64: rotations 2858, B 26, Toffolis 149144
  full-transform rotations 77630, determinants 1.833e+18
checks complete
```
